The Lyddane-Sachs-Teller relation and the soft polar mode

Several crystalline tellurides related to phase-change memory materials have a soft polar vibration and a large static permittivity. This problem connects the two for a cubic, insulating crystal with two atoms per primitive cell, each at an inversion centre, as in the rocksalt structure.

The cell volume is V and the atomic masses are m₁ and m₂, with reduced mass μ = m₁m₂/(m₁+m₂). In the optical mode the positive sublattice moves by u relative to the negative one. SI units are used: ε_v is the vacuum permittivity, e > 0 the elementary charge, E the macroscopic field and P the polarization. Permittivities ε are relative to vacuum. The value with the ions clamped is ε∞, and the static value with the ions free to move is ε_s. Wavelengths are long compared with the cell, and the electrons follow the ions and the field without delay.

**(a) Write the energy of a cell to second order in u and E. Find the equation of motion and the polarization.**

Inversion reverses both u and E, so no linear terms appear. Cubic symmetry makes each quadratic coefficient a scalar. For u parallel to E,

F(u,E) = ½μω_T²u² − ZeuE − ½ε_vV(ε∞−1)E².

This function is defined so that the force on the positive sublattice, per cell, is f = −∂F/∂u, and the cell's dipole moment is PV = −∂F/∂E. The first coefficient names a frequency ω_T, whose meaning part (c) will supply. Differentiation gives

f = −μω_T²u + ZeE,
P = Zeu/V + ε_v(ε∞−1)E.

The same Z, the Born charge, enters both lines because both come from the one mixed term. It is at once the force per unit field at fixed u and the dipole per unit displacement at fixed E, each divided by e.

The other sublattice feels −f. Hence m₁ü₁ = f and m₂ü₂ = −f, and subtracting the accelerations gives ü = f(1/m₁ + 1/m₂) = f/μ. Therefore

μü = −μω_T²u + ZeE.

**(b) Find the permittivity at frequency ω.**

With u and E proportional to exp(−iωt), ü = −ω²u, so

μ(ω_T² − ω²)u = ZeE,
u = ZeE/[μ(ω_T² − ω²)].

Insert this into D = ε_vE + P:

D = ε_vε∞E + Zeu/V
 = ε_v{ε∞ + Z²e²/[ε_vμV(ω_T² − ω²)]}E.

The factor in braces is the relative permittivity:

ε(ω) = ε∞ + S/(ω_T² − ω²), S = Z²e²/(ε_vμV).

The mode strength S has the dimension of a frequency squared. It measures how strongly the vibration couples to a field.

**(c) Find the frequencies of free transverse and longitudinal waves.**

*Transverse wave.* Here E and P are perpendicular to the wavevector q. Maxwell's equations without free current give

q²E = (ω²/c²)(E + P/ε_v),
E = ω²P/[ε_v(c²q² − ω²)].

For c²q² much larger than ε∞ω_T² + S, this field has a negligible effect on the vibration. The crystal then vibrates at E = 0, and the equation of motion leaves ω = ω_T. This identifies the coefficient in F: ω_T is the transverse frequency and the pole of ε(ω).

*Longitudinal wave.* Without free charge q·D = 0. Since D is parallel to q, D itself must vanish:

0 = ε_vε∞E + Zeu/V,
E = −Zeu/(ε_vε∞V).

This field opposes the displacement. Its force is

ZeE = −Z²e²u/(ε_vε∞V) = −μ(S/ε∞)u,

which adds to the spring force, so

ω_L² = ω_T² + S/ε∞.

As D = 0 with E ≠ 0 requires ε = 0, ω_L is the zero of ε(ω). The two waves have the same short-range forces and differ by the macroscopic field that the longitudinal one carries.

**(d) Eliminate the mode strength and relate the static permittivity to the two frequencies.**

At ω = 0 part (b) gives

ε_s = ε∞ + S/ω_T².

Part (c) gives S = ε∞(ω_L² − ω_T²). Substitution yields

ε_s = ε∞ + ε∞(ω_L²/ω_T² − 1) = ε∞ω_L²/ω_T²,

or

ε_s/ε∞ = ω_L²/ω_T².

This is the Lyddane-Sachs-Teller relation for one polar mode. If Z = 0, then S = 0, the frequencies coincide and ε_s = ε∞.

A friction force −μγu̇ changes the denominator in ε(ω) to ω_T² − ω² − iγω. The new term vanishes at ω = 0, so the static result is unchanged, provided ω_T and ω_L still denote the undamped frequencies.

**(e) Does ω_T → 0 force ε_s to diverge, and what is the physical cause?**

The ratio alone does not decide this, because ω_L might vanish too. Suppose that Z tends to a nonzero value while V, μ and ε∞ stay finite. Then S stays finite, and

ω_L² → S/ε∞ > 0,
ε_s ≈ S/ω_T² → ∞.

If instead Z falls in proportion to ω_T, write S = bω_T² with constant b. Then ε_s = ε∞ + b remains finite although ω_T vanishes. The divergence therefore needs Z/ω_T to grow without bound, as it does when the soft mode keeps its charge.

The cause is seen in the static force balance. At fixed E,

μω_T²u = ZeE, u = ZeE/(μω_T²).

The spring that resists a uniform relative shift of the sublattices is μω_T². As it weakens, a given field produces an ever larger shift, and each unit of shift carries the dipole Ze. The permittivity grows because the ions yield.

At fixed D the behaviour differs. From D = ε_vε∞E + Zeu/V,

E = D/(ε_vε∞) − Zeu/(ε_vε∞V).

Put this into f = 0:

0 = −μω_T²u − μ(S/ε∞)u + ZeD/(ε_vε∞)
 = −μω_L²u + ZeD/(ε_vε∞),

u = ZeD/(ε_vε∞μω_L²).

The relevant spring is now μω_L², which does not vanish. The displacement stays finite while E = D/(ε_vε_s) tends to zero. Thus a uniform displacement becomes unstable when the macroscopic field is held fixed, for instance between shorted ideal electrodes. At fixed D the field of the displaced charge stabilizes it. This does not make a crystal without electrodes stable: the transverse waves of part (c) carry almost no macroscopic field and still soften.

**(f) What can make ω_T small while Z stays large? Use polarizable point ions.**

Let the ions carry charges ±q_i, let K be the short-range spring, and let α be the sum of the two ionic polarizabilities. In this cubic structure the field at each ion is E_loc = E + P/(3ε_v), and P = (q_iu + αE_loc)/V. With x = α/(3ε_vV),

(1 − x)E_loc = E + q_iu/(3ε_vV).

For clamped ions u = 0 and P = αE/[V(1−x)], so

ε∞ = 1 + 3x/(1−x) = (1+2x)/(1−x),
ε∞ + 2 = 3/(1−x).

Hence 1/(1−x) = (ε∞+2)/3, and the force is

f = −Ku + q_iE_loc
 = −Ku + [q_i(ε∞+2)/3][E + q_iu/(3ε_vV)].

Comparison with part (a) gives

Ze = q_i(ε∞+2)/3,
μω_T² = K − q_i²(ε∞+2)/(9ε_vV).

The transverse spring is a difference: short-range repulsion minus the pull of the dipolar local field. It can vanish by cancellation while Z remains finite.

A direct lattice sum shows the approach. Take q_i = e and units in which the nearest distance, μ, e and 1/(4πε_v) are all 1, so V = 2, and choose polarizabilities 0.05 and 0.08. The sum gives ε∞ = 2.122, Z = 1.374 and a critical spring K = 2.878, in agreement with the formulas. The frequencies below come from the lattice's equations of motion and ε_s from a separate static calculation, as K is lowered towards its critical value.

ω_T² = 1.00: ω_L² = 6.59, ε_s = 13.99
ω_T² = 0.10: ω_L² = 5.69, ε_s = 120.8
ω_T² = 0.01: ω_L² = 5.60, ε_s = 1189

In the last case ω_L²/ω_T² = 560 and ε_s/ε∞ = 1189/2.122 = 560. From the first case to the last, the displacement per unit E rises a hundredfold, from 1.37 to 137, while that per unit D/ε_v changes only from 0.098 to 0.116. If the charge of the first case is cut to one tenth and K to one hundredth, ω_T² again falls to 0.01, but ε_s stays at 13.99. This is the exception found in part (e).

Electrons in a telluride are shared between atoms, so point dipoles are a picture of the cancellation and not a calculation for such a crystal. Sharing also offers another route to a large Z. For one bond of length r and charge transfer Q(r), the dipole is Qr, and

d(Qr)/dr = Q + r dQ/dr.

The second term comes from charge that flows along the bond when its length changes. It can make the Born charge exceed the nominal ionic charge.

**(g) Evaluate the relation for rough parameters in the regime of PbTe at 300 K.**

Take lattice constant a = 0.646 nm, masses 207.2 u and 127.6 u, Z = 6, ε∞ = 33 and ħω_T = 4.0 meV. Then

V = a³/4 = 0.0674 nm³,
μ = 207.2 × 127.6/334.8 u = 78.97 u,
ħ²S = 36ħ²e²/(ε_vμV) = 5116 meV².

The longitudinal energy and static permittivity follow:

(ħω_L)² = 4.0² + 5116/33 = 171 meV²,
ħω_L = 13.1 meV (3.16 THz),
ε_s = 33 + 5116/16 = 353.

Now lower ω_T with Z, V, μ and ε∞ held fixed:

ħω_T = 2.0 meV: ħω_L = 12.6 meV, ε_s ≈ 1310
ħω_T = 1.0 meV: ħω_L = 12.5 meV, ε_s ≈ 5150
ħω_T = 0.5 meV: ħω_L = 12.5 meV, ε_s ≈ 20 500

Each halving of ω_T nearly quadruples ε_s, while ħω_L settles towards 12.45 meV. With the nominal ionic charge Z = 2 and the original ω_T, the ionic part falls ninefold, from 320 to 36, and ε_s is 69. The ionic part varies as (Z/ω_T)², so tripling Z raises it as much as dividing ω_T by three.

**(h) Does the response become infinite at finite field, and what lies beyond ω_T² = 0?**

Add a quartic energy ¼Bu⁴ and write k = μω_T². The static balance becomes

ku + Bu³ = ZeE.

At k = 0 it gives u = (ZeE/B)^(1/3), which is finite. What diverges is the linear response, the limit of u/E as E → 0.

For the example k = 30.2 eV/nm². Choose B = 10⁵ eV/nm⁴ and E = 0.1 MV/cm = 0.01 V/nm, so ZeE = 0.06 eV/nm. The linear shift is 0.06/30.2 nm = 1.99 pm; the quartic term reduces it to 1.96 pm. The permittivity defined by D/(ε_vE) falls from 353 to 349. At k = 0 the same field gives u = 8.4 pm and a permittivity of about 1390.

If k is negative, u = 0 is an energy maximum at E = 0. The minima lie at u₀² = |k|/B, where the curvature is

k + 3Bu₀² = −|k| + 3|k| = 2|k|.

The crystal has distorted into a polar state with a positive spring along the distortion. The permittivity must be computed about this new minimum, not by inserting a negative ω_T² into the old formula.

**(i) Which neglected effects matter for the example?**

*Temperature.* Let thermal and zero-point motion ξ accompany a mean displacement u. For symmetric fluctuations the average quartic force is

B⟨(u+ξ)³⟩ = Bu³ + 3B⟨ξ²⟩u,

so the motion adds 3B⟨ξ²⟩ to the spring. Estimate ⟨ξ²⟩ from harmonic oscillators of one mean angular frequency Ω:

⟨ξ²⟩ = [ħ/(2μΩ)]coth[ħΩ/(2k_BT)].

With ħΩ = 12 meV, a chosen value, the root-mean-square displacement at 300 K is 9.8 pm and the added spring is 29.0 eV/nm². That is nearly all of the total 30.2 eV/nm², so ω_T must be the frequency at the temperature of use. Anchoring the spring at 300 K and holding S and ε∞ fixed, this mean-field estimate gives ħω_T = 2.5 meV and ε_s ≈ 830 at 100 K, and 4.3 meV and about 300 at 358 K (85 °C). These numbers are only indicative. They depend on the chosen B and Ω, on treating one displacement direction, and on assuming that the fluctuations stay symmetric when a field shifts the mean.

*Free carriers.* Collisionless carriers of density n add −Ω_p²/ω² to ε(ω), with Ω_p² = ne²/(ε_vm_c). For equivalent ellipsoidal valleys, taken as parabolic, with rough masses m_t = 0.03 and m_l = 0.30 electron masses, the average inverse mass gives

m_c = 3/(2/m_t + 1/m_l) = 0.043 electron masses.

At n = 10¹⁸ cm⁻³ the screened plasma energy ħΩ_p/√ε∞ is 31 meV, well above ħω_L. The longitudinal modes are now the zeros of

ε∞ + S/(ω_T² − ω²) − Ω_p²/ω² = 0,

which lie at about 3.7 and 34 meV. At 300 K carrier collisions broaden both modes and lower their frequencies. Neither is the ω_L of the relation. Using the upper one in its place would give ε_s ≈ 2300 instead of 353. Here ε_s means the static value without the carrier term, which itself diverges at ω = 0.

*Damping and retardation.* With a chosen ħγ = 2 meV, the peak of Im ε lies at 3.88 meV. Taking it for ħω_T, with ω_L unchanged, gives ε_s = 376, which is 7% above 353. At q = 0.097 nm⁻¹, one hundredth of 2π/a, retardation lowers the transverse frequency by about 7 parts per million.

*Tunnelling.* In a two-band gap E_g, at energy η from midgap, the decay constant κ obeys κ² = (2m/ħ²E_g)(E_g²/4 − η²). A uniform field gives dx = dη/(eE), and the integral of √(E_g²/4 − η²) across the gap is πE_g²/8. The tunnelling probability is then about exp(−G), with

G = 2∫κ dx = π√(2m) E_g^(3/2)/(4ħeE).

For a rough gap of 0.30 eV and the lightest mass, G = 11.5 at 0.1 MV/cm but 1.15 at 1 MV/cm. At the higher field the gap is a weak barrier, and the insulating model fails at once. Even the lower field is not safe if it is steady, because electrons meet the barrier very often: summed over four valleys with the masses above, the same two-band model gives roughly 10²⁶ electron-hole pairs per cm³ per second for a field along ⟨110⟩ or ⟨111⟩, or 10¹⁸ cm⁻³ within about 10 ns if none are removed. Along ⟨100⟩ no valley presents its lightest mass, G is 13.7, and the rate is about five times lower. The finite-field values in part (h) therefore describe an ideal insulator. In a real crystal the moving carriers would disturb the response well before their density reached 10¹⁸ cm⁻³. Tunnelling is not the only source: with this gap, and the same masses for electrons and holes, 300 K alone excites about 5 × 10¹⁵ pairs per cm³. They move the upper longitudinal mode only from 13.1 to about 13.4 meV, but for a mobility of 1000 cm²/(V s) the dielectric relaxation time is about 20 ps, so even an undoped crystal conducts in a static field.

*The real case.* The inputs are typical in size for PbTe, whose room-temperature static permittivity is roughly 400, so the model's 353 is of the right order. Two effects could spoil the estimate badly. With the chosen B and Ω, leaving out the part of the spring due to atomic motion, zero-point motion included, would reduce it from 30.2 to 1.2 eV/nm² and make ε_s far too large. The model cannot say by how much, because the remainder is a small difference of two nearly equal numbers: a B only 5% larger would make it negative. At the carrier density used, a naive reading of the upper longitudinal mode overestimates ε_s by a factor of about 6.6 for parabolic bands, and by less if the effective mass rises with energy. GeTe, closer to memory alloys, is polar and rhombohedral at room temperature and usually holds many more carriers. It needs a permittivity tensor and more than one polar mode, so the single-mode numbers above should not be transferred to it.

Values computed for the example and the checks

```
LATTICE TEST (dimensionless model units)
eps_inf = 2.1224, Born charge = 1.3741
critical short-range spring = 2.8780
wT^2=1.0000 wL^2=6.5900 eps_s=13.987 wL^2/wT^2=6.590
  u per unit E = 1.374, u per unit D = 0.0982
wT^2=0.1000 wL^2=5.6900 eps_s=120.765 wL^2/wT^2=56.900
  u per unit E = 13.741, u per unit D = 0.1138
wT^2=0.0100 wL^2=5.6000 eps_s=1188.549 wL^2/wT^2=559.998
  u per unit E = 137.414, u per unit D = 0.1156
charge x0.1: wT^2=0.0100, eps_s=13.987
EXAMPLE (rough PbTe-like parameters, 300 K)
a = 0.646 nm, cell volume = 0.06740 nm^3
masses = 207.2, 127.6 u; reduced = 78.97 u
Z = 6, eps_inf = 33, hbar wT = 4.0 meV
hbar sqrt(S) = 71.53 meV, S = 5116.4 meV^2
hbar wL = 13.08 meV, eps_s = 352.8
wT = 0.967 THz, wL = 3.162 THz
hbar wT=2.0 meV: wL=12.61 meV, eps_s=1312
hbar wT=1.0 meV: wL=12.49 meV, eps_s=5149
hbar wT=0.5 meV: wL=12.46 meV, eps_s=20499
hbar wL limit at wT=0: 12.45 meV
Z=2, same wT: eps_s = 68.5
NEGLECTED EFFECTS
carriers 1e+18 cm^-3, masses 0.03, 0.30 m_e
conductivity mass = 0.0429 m_e
screened plasma energy = 31.2 meV
mixed longitudinal modes = 3.71, 33.65 meV
eps_s misread from upper mode = 2335
retardation at q=0.0973 nm^-1: shift 6.9e-06 of wT
damping 2.0 meV: absorption peak at 3.875 meV
eps_s misread from that peak = 375.9
spring = 30.23 eV/nm^2, quartic B = 1e+05 eV/nm^4
field 0.1 MV/cm: linear u = 1.985 pm
  with quartic: u = 1.960 pm, eps = 348.8
  at wT=0: u = 8.43 pm, eps = 1392
gap 0.30 eV: tunnelling exponent 11.5 at 0.1 MV/cm, 1.15 at 1 MV/cm
mean phonon energy 12 meV: rms u(300 K) = 9.84 pm
quartic part of spring at 300 K = 29.02 eV/nm^2
T=100 K: hbar wT=2.54 meV, eps_s=825
T=358 K: hbar wT=4.34 meV, eps_s=304
```
